\section*{Subband-Shift Prediction Versus Potential Mixing in Schrödinger–Poisson Calculations}

\section{The decision}

A Schrödinger--Poisson calculation of a transistor channel has to pass a potential from one cycle to the next. Two settings are considered here. Simple mixing adds a fraction $\alpha$ of the newly computed change to the old potential, and $\alpha$ must be chosen. A density predictor lets the subband energies follow the potential while Poisson's equation is being solved, and needs no such fraction. In the example below, the choice decides whether a bias point costs, after a shared first diagonalization, three more or between about 70 and 450. It also decides how far the last change of the potential can be trusted as a measure of the remaining error.

The recommendation derived below is to use the predictor for a layered channel in equilibrium. If simple mixing is all there is, $\alpha$ must lie below a limit set by the gate distance, the permittivity, the density of states and the subband occupations.

\section{The equations being iterated}

Let $z$ be the depth below the gate, $u(z)$ the electrostatic energy of an electron, and the Fermi level zero. The model has one parabolic band, one in-plane mass $m$, and a mean-field potential without exchange or correlation. The subbands obey
\begin{equation}
\Big[-\frac{\hbar^2}{2}\frac{d}{dz}\frac{1}{m_z}\frac{d}{dz}+u+\Delta E_c\Big]\psi_k=E_k\psi_k ,
\end{equation}
where $\Delta E_c(z)$ is the band step. In-plane motion with two spins has the constant density of states $g=m/(\pi\hbar^2)$. With $f(E)=1/(1+e^{E/kT})$, the sheet density of a subband is
\begin{equation}
S(E)=g\int_E^\infty f(x)\,dx=g\,kT\ln\!\big(1+e^{-E/kT}\big),
\end{equation}
because $-kT\ln(1+e^{-x/kT})$ has derivative $f(x)$. Hence $S'=-gf$ and $S''=-gf'>0$: $S$ falls and is convex.

The potential is $-u/e$ and the charge density is $e(P-n)$, where $P$ is the net fixed positive number density. Poisson's equation becomes
\begin{equation}
-\frac{d}{dz}\Big(\frac{\varepsilon}{e^2}\frac{du}{dz}\Big)=n-P,\qquad n[u]=\sum_k|\psi_k|^2S(E_k).
\end{equation}
On a uniform grid of spacing $h$ this reads $Lu=n[u]+s$. The source $s$ holds $-P$ and the fixed gate value; the field at the back is zero. With $\langle a|b\rangle=h\sum_i a_ib_i$,
\begin{equation}
\langle w|L|w\rangle=h\sum_i\frac{\varepsilon_{i+1/2}}{e^2h^2}(w_{i+1}-w_i)^2>0,\qquad w_0=0,
\end{equation}
for any nonzero $w$, so $L$ is symmetric and positive definite.

\section{What the predictor does}

Diagonalize once at $u$. Then find $v$ from
\begin{equation}
F(v)\equiv Lv-\tilde n(v)-s=0,\quad \tilde n(v)=\sum_k|\psi_k|^2S(E_k+v-u),
\label{inner}
\end{equation}
with $\psi_k$ and $E_k$ frozen. The solution $v$ is the next $u$. If $v-u$ is uniform, the true wavefunctions do not change and all levels move by $v-u$, so $\tilde n$ is exact for any size of shift. For other changes it is an approximation.

The approximation does not alter the answer. At $v=u$ we have $\tilde n(u)=n[u]$, so a potential that reproduces itself solves the original equations. Conversely, an original solution satisfies (\ref{inner}) with $v=u$, and it is returned because (\ref{inner}) has one solution. To see this, note that $F$ is the gradient of
\begin{equation}
\tfrac12v^TLv-s^Tv+\sum_{i,k}|\psi_k(z_i)|^2\int_{E_k+v_i-u_i}^\infty S(x)\,dx .
\end{equation}
The last term is nonnegative and convex, and the first is strictly convex and grows quadratically. There is therefore one minimum, $v^*$.

\subsection{The inner Newton solve needs no damping}

The Jacobian is $J=L+D$ with the diagonal $D=\sum_k|\psi_k|^2\,g f(E_k+v-u)\ge0$. Its inverse has no negative entries. Suppose $Jw\ge0$ and $w$ had a negative minimum. At that node each term $w_i-w_{i\pm1}$ and $D_iw_i$ is at most zero, so all must vanish and the neighbours share the minimum. Repeating this leads to the node beside the gate, where $w_1-w_0=w_1<0$, a contradiction.

Convexity of $S$ puts $\tilde n$ above its tangent, so for any $v,w$
\begin{equation}
F(w)\le F(v)+J(v)(w-v).
\end{equation}
Put $w=v^+=v-J^{-1}F(v)$, the Newton result. The right side vanishes, so $F(v^+)\le0$ and the next step, $-J^{-1}F(v^+)$, is nonnegative. Put $w=v^*$ instead. Then $J(v^*-v)\ge-F(v)$, and multiplying by $J^{-1}\ge0$ gives $v^*\ge v^+$. After the first step the iterates rise and stay below $v^*$, so they converge. Their steps vanish and $J$ is bounded, so $F\to0$ at the limit, which is $v^*$. This holds from any starting guess.

\section{Why the outer iteration converges}

\subsection{Exact response}

Change $u$ by a small $w$ and write $w_{kl}=\langle\psi_k|w|\psi_l\rangle$. First-order perturbation theory gives $\delta E_k=w_{kk}$ and $\delta\psi_k=\sum_{l\ne k}\psi_lw_{kl}/(E_k-E_l)$, so
\begin{equation}
\delta n=\sum_kS'(E_k)w_{kk}\psi_k^2+\sum_{k\ne l}\frac{2S(E_k)}{E_k-E_l}\psi_k\psi_lw_{kl}.
\end{equation}
Averaging the second sum with its copy under $k\leftrightarrow l$ replaces $2S(E_k)$ by $S(E_k)-S(E_l)$. Therefore $\delta n=-\chi w$ with
\begin{equation}
\chi w=\sum_{kl}a_{kl}\psi_k\psi_lw_{kl},\quad
a_{kl}=\frac{S(E_k)-S(E_l)}{E_l-E_k}=g\bar f_{kl},
\end{equation}
where $\bar f_{kl}$ is the mean of $f$ between the two levels and $a_{kk}=gf_k$. For $w=1$, $w_{kl}=\delta_{kl}$ and $\chi1=\sum_kgf_k\psi_k^2=D$. The predictor thus replaces the nonlocal response by its row sum.

\subsection{A bound on the mistake}

Completeness of the grid levels gives $\langle\psi_k|w^2|\psi_k\rangle=\sum_lw_{kl}^2$. Hence, after symmetrizing in $k,l$,
\begin{equation}
\langle w|\chi|w\rangle=\sum_{kl}g\bar f_{kl}w_{kl}^2,\quad
\langle w|D|w\rangle=\sum_{kl}g\frac{f_k+f_l}{2}w_{kl}^2 .
\label{forms}
\end{equation}
A mean of $f$ cannot exceed the larger end value, which is at most $f_k+f_l$. So $0\le\chi\le2D$ as quadratic forms.

Let $e$ and $e'$ be the errors before and after an outer step. To first order the predicted density differs from the converged one by $-\chi e-D(e'-e)$. Poisson's equation then reads $Le'=-\chi e-De'+De$, or
\begin{equation}
(L+D)e'=(D-\chi)e .
\end{equation}
Both matrices are symmetric and $L+D$ is positive definite, so the error splits into eigenvectors, each multiplied by a real $\lambda$. Since $-D\le D-\chi\le D$,
\begin{equation}
|\lambda|=\frac{|\langle w|D-\chi|w\rangle|}{\langle w|L+D|w\rangle}\le\theta\equiv\max_w\frac{\langle w|D|w\rangle}{\langle w|L+D|w\rangle}<1 .
\end{equation}
Within this model the predictor converges from every start close enough to a solution. Convergence from a distant start is not proved. If it fails there, taking only a fraction $\beta\le1$ of each step is locally safe, because the factor becomes $1-\beta+\beta\lambda$, still between $-1$ and 1.

\subsection{Two limits}

In (\ref{forms}) the terms $k=l$ cancel from $D-\chi$. The error left by a step comes from coupling between different subbands, weighted by $g[(f_k+f_l)/2-\bar f_{kl}]$.

If all levels lie above the Fermi level, $f$ is convex there, its chord lies above its mean, and every weight is nonnegative. Then $\chi\le D$ and $\lambda\ge0$: errors shrink without changing sign.

If the coupled levels are separated by $\Delta\ll kT$, the trapezoidal rule gives a weight of about $g\Delta^2f''/12$. A smooth change of potential in a wide well couples mainly nearby levels, and the prediction becomes accurate. This is the semiclassical limit.

\section{What mixing does instead}

Simple mixing takes $u'=u+\alpha\{L^{-1}(n[u]+s)-u\}$. With $\delta n=-\chi e$ its error obeys
\begin{equation}
e'=[1-\alpha(1+L^{-1}\chi)]e .
\end{equation}
The eigenvalues $\mu_j$ of $L^{-1}\chi$ are real and nonnegative. With $\mu$ the largest, $|1-\alpha(1+\mu_j)|<1$ for all $j$ requires
\begin{equation}
0<\alpha<\frac{2}{1+\mu}.
\end{equation}
Error shapes that barely change the density have $\mu_j\approx0$ and are multiplied by about $1-\alpha$ per step. A large $\mu$ forces a small $\alpha$, and the small $\alpha$ makes these shapes slow.

The size of $\mu$ follows from a capacitor estimate. Raising the channel energy by $\delta u$ removes $g\sum_kf_k\,\delta u$ electrons per area. At distance $d$ from the gate this changes the energy by $e^2d/\varepsilon$ times that number, so
\begin{equation}
\mu\approx\frac{e^2g\,d}{\varepsilon}\sum_kf_k .
\label{mu}
\end{equation}

\section{A gallium nitride channel}

The example has a 20\,nm AlGaN barrier (relative permittivity 9.0) on 50\,nm of GaN (9.5), mass $0.20\,m_0$, an interface charge of $1.2\times10^{13}$\,cm$^{-2}$ and $10^{17}$\,cm$^{-3}$ filled acceptors. The band step is 0.35\,eV and the Schottky barrier 1.10\,eV. The grid step is 0.25\,nm; at 0\,V and 300\,K finer grids move $E_0$ by about $-0.1$\,meV, $E_1$ by about $+0.2$\,meV and $\mu$ by about $-0.1$, so the last digits quoted below belong to this grid.

At 0\,V and 300\,K, $E_0=-93.3$ and $E_1=20.6$\,meV. With $kT=25.85$\,meV, $S(E_0)/g=94.0$ and $S(E_1)/g=9.6$\,meV. Multiplying their sum by $g=8.355\times10^{13}$\,cm$^{-2}$eV$^{-1}$ gives $8.66\times10^{12}$\,cm$^{-2}$. The full density is $8.86\times10^{12}$\,cm$^{-2}$; higher subbands hold the remaining 2\%.

The occupations are $f_0=0.97$ and $f_1=0.31$. With $e^2/\varepsilon_0=18.1$\,eV\,nm and $g=0.8355$\,eV$^{-1}$nm$^{-2}$, (\ref{mu}) gives
\begin{equation}
\mu\approx\frac{18.1\times0.8355\times20}{9.0}\times1.28\approx43 .
\end{equation}
The computed value is 48.6. At $-3$\,V, $f_0+f_1=0.61$ gives 20.5 against 23.5. The estimate leaves out higher subbands and the depth of the electrons below the interface, both of which raise it. Adding both, with each subband placed at its mean depth, gives about 52 at 0\,V, above the computed value, so the capacitor picture fixes $\mu$ only to within 10 to 15\% here. Used directly at 0\,V it would allow $\alpha=2/44=0.045$, above the true limit $2/49.6=0.0403$. Half the estimated limit is a safer first choice here.

Both methods started from one potential, made by a single predictor step from a flat channel; that shared diagonalization is not counted. The target was an error below $10^{-5}$\,V relative to the converged potential.

\begin{center}
\begin{tabular}{lccc}
Case & $\mu$ & Predictor & Mixing at $0.9$ of limit\\
0\,V, 300\,K & 48.6 & 3 & 147\\
$-3$\,V, 300\,K & 23.5 & 3 & 71\\
0\,V, 450\,K & 45.9 & 3 & 137
\end{tabular}
\end{center}

The last two columns count diagonalizations. At 0\,V and 300\,K, smaller fractions of $0.6$ and $0.3$ took 222 and 446. The choice $\alpha=2/(2+\mu)$, which balances the slowest and the most strongly overshooting shapes, lowers the bounding factor at 0\,V from 0.964 to 0.960. At 300\,K it took 152 diagonalizations at 0\,V and 69 at $-3$\,V, so it does not close the gap.

The ratio of 49 at 0\,V is not a ratio of run times. The three predictor steps also needed nine Newton steps, each with a density evaluation and a tridiagonal solve, and they used all grid levels where mixing used the lowest 40. Accelerated mixing schemes were not compared.

The predictor errors were $7.7\times10^{-3}$, $3.5\times10^{-4}$, $2.8\times10^{-5}$ and $2.3\times10^{-6}$\,V. The last ratio, 0.08, agrees with the largest computed $\lambda=0.079$. The bound $\theta=0.98$ guarantees convergence but says little about speed.

In the three cases of the table no negative $\lambda$ appears to four decimals, although at 0\,V and 300\,K the pair $(0,1)$ has a negative weight: $\bar f_{01}=(94.0-9.6)/113.9=0.74$ exceeds $(f_0+f_1)/2=0.64$. The other pairs must outweigh it. For an empty level far above, $\bar f_{0l}$ is small while $f_0/2$ stays near one half, so such pairs count positively. The balance depends on temperature: at 0\,V the most negative $\lambda$ is about $-0.01$ at 200\,K and $-0.02$ at 77\,K, and the largest rises to about 0.16 at 77\,K and 0.3 at 10\,K, where the predictor needs five steps.

The mixing limit was tested with an error of $10^{-6}$\,V in the shape belonging to $\mu$. At 0.95 and 1.05 times the limit, theory gives factors of $-0.9$ and $-1.1$ per step. After 60 steps the error had changed by $1.8\times10^{-3}$ and $3.1\times10^{2}$, close to $0.9^{60}=1.8\times10^{-3}$ and $1.1^{60}=3.0\times10^{2}$.

\section{When to stop}

If errors keep their sign and are multiplied by a factor $r<1$ per step, the last change is $(1-r)$ times the old error and the remaining error is $r$ times it. Thus
\begin{equation}
\text{remaining error}=\frac{r}{1-r}\times\text{last change}.
\end{equation}
For the mixing run at $\alpha=0.0363$, $r=0.961$ and the multiplier is about 25. The output shows this: the last change was $4.1\times10^{-7}$\,V while the error was $9.8\times10^{-6}$\,V. For the predictor, $r=0.079$ gives 0.09, so the last change overstates the error. For slow mixing whose errors keep their sign, a threshold on the change therefore has to be tightened by about $1/\alpha$. The rule does not apply when an overshooting shape, which alternates in sign, makes up much of the error: with $\alpha=2/(2+\mu)$ at 0\,V it made up about two thirds, and the final error was 0.7 times the last change (a purely alternating error would give about 0.5).

\section{The model beside a real device}

The inputs are rough typical values for AlGaN/GaN transistors, and a sheet density near $10^{13}$\,cm$^{-2}$ is of the usual size. The 50\,nm buffer with zero field at its back is a truncation: with the same filled acceptors over 150\,nm, the density at 0\,V falls by about 11\%, the 114\,meV spacing of $E_0$ and $E_1$ grows by about 16\%, and $\mu$ falls from 48.6 to about 39. The predictor still takes three steps. Exchange is also missing. A local estimate at first order lowers $E_0$ by 40 and $E_1$ by 23\,meV, widening the spacing by about 15\%; letting the potential readjust reduces this to about 8\%. Nonparabolicity would raise the mass at the Fermi level by about 5\%. A 10\% heavier mass along $z$ alone changes the density by 0.1\% and the spacing by $-2$\,meV. About 10\% of the electrons sit in the barrier (8\% if the grid node at the interface is left out), which was given the channel mass. At $-3$\,V the barrier field is 1.9\,MV/cm, 0.65 of a rough critical field of 3\,MV/cm. The tunnelling estimate at the gate Fermi level is then about $10^{-8}$, against less than $10^{-28}$ at 0\,V. Traps, defect-assisted leakage and the lateral field near the drain are absent, so these figures do not predict leakage or breakdown.

\section{Where the guidance stops}

The convergence proof uses a potential that depends on density through Poisson's equation alone. An exchange-correlation potential adds its own response, and the bound must then be derived anew. It also uses one in-plane mass throughout the depth. Several valleys that the potential does not couple are covered, since each satisfies $0\le\chi\le2D$ and the inequalities add. Under current flow with a Fermi level that varies along $z$, the occupations are no longer a function of $E_k$ alone, and neither the bound nor the iteration counts above can be carried over.

\section*{Table of computed values}
\begin{verbatim}
Barrier 20 nm, buffer 50 nm, mass 0.20 m0
Permittivity: barrier 9.0, channel 9.5
Band step 0.35 eV, Schottky barrier 1.10 eV
Polarization charge 1.20e+13 cm^-2
Filled acceptors 1.0e+17 cm^-3
Density of states per subband 8.355e+13 cm^-2 eV^-1
Grid step 0.25 nm, error target 1e-05 V
--- Gate 0 V, 300 K ---
Sheet density 8.857e+12 cm^-2
E0 -93.3 meV, E1 20.6 meV
Predictor lambda from -0.0000 to 0.0788
Bound theta 0.9798, mu 48.59, alpha limit 0.0403
Predictor: 3 diagonalizations, 9 Newton steps
Mixing alpha 0.0121: 446 diagonalizations, factor 0.9870 (bound 0.9879)
Mixing alpha 0.0242: 222 diagonalizations, factor 0.9739 (bound 0.9758)
Mixing alpha 0.0363: 147 diagonalizations, factor 0.9608 (bound 0.9637)
  last update 4.12e-07 V, true error 9.81e-06 V
Best mixing / predictor count 49.0
Predictor errors (V): 7.7e-03 3.5e-04 2.8e-05 2.3e-06
60 mixing steps at 0.95/1.05 of limit: error x 1.8e-03 / 3.1e+02
--- Gate -3 V, 300 K ---
Sheet density 1.871e+12 cm^-2
E0 -2.7 meV, E1 61.6 meV
Predictor lambda from -0.0000 to 0.0920
Bound theta 0.9592, mu 23.48, alpha limit 0.0817
Predictor: 3 diagonalizations, 9 Newton steps
Mixing alpha 0.0490: 108 diagonalizations, factor 0.9473 (bound 0.9510)
Mixing alpha 0.0735: 71 diagonalizations, factor 0.9208 (bound 0.9265)
Best mixing / predictor count 23.7
--- Gate 0 V, 450 K ---
Sheet density 8.877e+12 cm^-2
E0 -84.7 meV, E1 39.5 meV
Predictor lambda from 0.0000 to 0.0744
Bound theta 0.9787, mu 45.94, alpha limit 0.0426
Predictor: 3 diagonalizations, 9 Newton steps
Mixing alpha 0.0256: 207 diagonalizations, factor 0.9725 (bound 0.9744)
Mixing alpha 0.0383: 137 diagonalizations, factor 0.9587 (bound 0.9617)
Best mixing / predictor count 45.7
--- Resolution and neglected effects, 0 V, 300 K ---
Half grid step: density +0.011 %, E0 -0.08 meV
Mass along z +10 %: density +0.128 %, E1-E0 -2.00 meV
Degeneracy (EF-E0)/kT 3.61
Peak density 3.14e+19 cm^-3
Local exchange, first order: E0 -40.2, E1 -22.7 meV
Nonparabolicity: 138 meV in band, mass about +5.2 %
Electrons inside barrier 8.14 %
Rough gap 3.4 eV, rough critical field 3.0 MV/cm
Gate 0 V: barrier field 0.54 MV/cm, 0.18 of critical
  log10 WKB transmission at gate Fermi level -28.3
  Fermi level above GaN valence edge by at least 3.18 eV
Gate -3 V: barrier field 1.94 MV/cm, 0.65 of critical
  log10 WKB transmission at gate Fermi level -7.6
  Fermi level above GaN valence edge by at least 3.17 eV
\end{verbatim}
